# Radiative lifetime of a conduction-edge electron in GaAs with empty valence states

## Problem

An electron sits at the bottom of the conduction band of GaAs, at the zone centre. The heavy-hole and light-hole states at the same crystal momentum are empty, so that it may fall into any of them and emit a photon.

(a) Express the spontaneous emission rate through the gap $E_g$, the Kane energy $E_P$ and the refractive index $n$.

(b) Evaluate the lifetime for $E_g=1.42$ eV, $E_P=26$ eV and $n=3.6$. Is it a fraction of a nanosecond?

(c) At 300 K the final states are in fact only partly empty. Find the radiative lifetime at hole densities of $10^{18}$, $10^{19}$ and $10^{20}$ cm$^{-3}$, and judge what else matters there.

Use effective masses 0.067 (electron), 0.50 (heavy hole) and 0.08 (light hole), in units of the free-electron mass, and a split-off energy $\Delta=0.34$ eV. All these material parameters are rough typical values.

## Solution

The algebra is in atomic units, $\hbar=m=e=4\pi\varepsilon_0=1$, with $c=137.036$. Temperature $T$ stands for $k_BT$. The crystal is cubic, unbounded and weakly absorbing at the photon energy. Electron and hole are first treated as free carriers, and the Bloch electron is taken to feel the macroscopic field.

### The strength of one photon mode

The index depends on frequency, so the field energy needs care. Let a field $\mathrm{Re}[E_0(t)e^{-i\omega t}]$ grow slowly in a medium of permittivity $\varepsilon(\omega)$. To first order in the slow change, the amplitude of $D$ is $\varepsilon E_0+i\varepsilon'\dot E_0$, so

$$\partial_t D=\mathrm{Re}\{[-i\omega\varepsilon E_0+(\varepsilon+\omega\varepsilon')\dot E_0]e^{-i\omega t}\}.$$

The cycle average of $E\,\partial_tD$ is the power stored per volume. The first term gives nothing, being out of phase with $E$. The second gives

$$\tfrac12\frac{d(\omega\varepsilon)}{d\omega}\,\mathrm{Re}(E_0^*\dot E_0)=\frac{d}{dt}\left[\tfrac12\frac{d(\omega\varepsilon)}{d\omega}\langle E^2\rangle\right],$$

because $\langle E^2\rangle=|E_0|^2/2$. In our units $\varepsilon=n^2/4\pi$. The magnetic energy density is $c^2\langle B^2\rangle/8\pi$, and $B=nE/c$ in a plane wave, so it equals $n^2\langle E^2\rangle/8\pi$. The total density is

$$u=\frac{\langle E^2\rangle}{8\pi}\left[\frac{d(\omega n^2)}{d\omega}+n^2\right]=\frac{n n_g}{4\pi}\langle E^2\rangle,\qquad n_g=n+\omega\frac{dn}{d\omega}.$$

The last step uses $d(\omega n^2)/d\omega=n^2+2n\omega n'=2nn_g-n^2$.

Write the field of one mode in a volume $V$ as $\mathbf E=i\mathcal E\,\hat{\mathbf e}\,a\,e^{i\mathbf q\cdot\mathbf r}+\text{h.c.}$ In its ground state $\langle E^2\rangle=\mathcal E^2$, and the energy is $\omega/2$. Setting $uV=\omega/2$ gives

$$\mathcal E^2=\frac{2\pi\omega}{n n_g V}.$$

Since $\mathbf E=-\partial_t\mathbf A$, the vector potential has amplitude $\mathcal E/\omega$. The electron has charge $-1$, so its kinetic energy $(\mathbf p+\mathbf A)^2/2$ contains the coupling $\mathbf A\cdot\mathbf p$ in the transverse gauge. For emission of one photon from conduction state $c$ to valence state $v$,

$$|g|^2=\frac{2\pi}{\omega n n_gV}\left|\hat{\mathbf e}\cdot\langle v|e^{-i\mathbf q\cdot\mathbf r}\mathbf p|c\rangle\right|^2 .$$

### Which final states can be reached

Both states are Bloch functions. Moving the integration from one unit cell to another, displaced by a lattice vector $\mathbf R$, multiplies the integrand by $e^{i(\mathbf k_c-\mathbf k_v-\mathbf q)\cdot\mathbf R}$. The sum of these phases over all cells vanishes unless

$$\mathbf k_v=\mathbf k_c-\mathbf q,$$

up to a reciprocal lattice vector. Each photon mode therefore has one final $\mathbf k$ in each band.

The photon wavevector is $q=n\omega/c=0.00259$ Å$^{-1}$. A light hole with this wavevector has energy $q^2/2m_{lh}=3.2\times10^{-4}$ eV, small beside $k_BT=0.0259$ eV, so the recoil hardly affects the occupations. It is smaller still beside the gap, so the heavy and light states at $q$, taken together, are nearly those at the zone centre. For the total rate we may thus set $q=0$ in the matrix element and call the transition vertical.

The rule depends on periodicity. On a model ring of ten identical cells, the band-edge state gives its whole interband momentum strength to one final state. With random cell potentials added, the largest share drops to 0.759 in the single draw computed. That draw is an unusually mild one: over 150 draws of the same strength the largest share ranges from about 0.2 to 0.7, with a median near 0.4. The ring is not a model of GaAs, but it shows how disorder spreads the strength over several final states.

### The golden rule

With $\mathbf p_{vc}=\langle v|\mathbf p|c\rangle$, the rate is

$$W=2\pi\sum_v\frac{V}{(2\pi)^3}\int q^2dq\,d\Omega\sum_{\hat{\mathbf e}}\frac{2\pi}{\omega n n_gV}|\hat{\mathbf e}\cdot\mathbf p_{vc}|^2\,\delta(\omega-E_g).$$

The two polarizations are perpendicular to $\hat{\mathbf q}$, so their sum is $|\mathbf p_{vc}|^2-|\hat{\mathbf q}\cdot\mathbf p_{vc}|^2$. Over all directions the second term averages to one third of the first, and the angular integral is

$$4\pi\left(1-\tfrac13\right)|\mathbf p_{vc}|^2=\frac{8\pi}{3}|\mathbf p_{vc}|^2.$$

For the radial integral, $q=n\omega/c$ gives $dq=(n_g/c)\,d\omega$. Collecting factors at $\omega=E_g$,

$$W=\frac{(2\pi)^2}{(2\pi)^3}\cdot\frac{n^2\omega^2}{c^2}\cdot\frac{n_g}{c}\cdot\frac{1}{\omega nn_g}\cdot\frac{8\pi}{3}\sum_v|\mathbf p_{vc}|^2=\frac{4n\omega}{3c^3}\sum_v|\mathbf p_{vc}|^2 .$$

The group index has cancelled. Dispersion raises the number of modes per frequency interval and lowers the squared field of each mode by the same factor. One power of $n$ remains.

This step was tested by letting an excited electron evolve while coupled to 1601 discrete modes, spread over a window from $-200W$ to $+200W$ about resonance. The decay rate came out as 1.00159 times the formula, both for $n_g=3.60$ and for $n_g=4.31$. The couplings were built from the mode strength and mode density derived above, so the run tests the golden rule, and the agreement between the two values of $n_g$ follows from the algebra.

The small excess comes from the finite window. Modes of constant coupling in $|\omega'|<D$, measured from resonance, give the excited state a self-energy

$$\Sigma(E)=\frac{W}{2\pi}\ln\frac{D+E}{D-E}-\frac{iW}{2}\simeq\frac{W}{\pi D}E-\frac{iW}{2}.$$

Solving $E=\Sigma(E)$ multiplies the decay rate by $1/(1-W/\pi D)$. For $D=200W$ this is 1.00159.

### The sum over heavy and light holes

At the zone centre the conduction state is like an $s$ orbital $S$, and the valence states are built from $X,Y,Z$. By cubic symmetry the component $p_x$ connects $S$ to $X$, $p_y$ connects it to $Y$, and $p_z$ to $Z$, all with the same magnitude $P$. The Kane energy is defined as

$$E_P=2P^2\qquad(\text{in ordinary units } 2P^2/m).$$

Spin-orbit coupling arranges the six valence states into four with $J=3/2$ and two with $J=1/2$. Momentum does not flip spin, so for an electron $S\!\uparrow$ we need the spin-up part of each state. Up to overall phases:

- Heavy holes: $(X+iY)\!\uparrow/\sqrt2$ has strength $P^2/2+P^2/2=P^2$, and $(X-iY)\!\downarrow/\sqrt2$ has none.
- Light holes: $[2Z\!\uparrow-(X+iY)\!\downarrow]/\sqrt6$ has $\tfrac46P^2$, and $[2Z\!\downarrow+(X-iY)\!\uparrow]/\sqrt6$ has $\tfrac26P^2$. Together they give $P^2$.
- Split-off states: $[Z\!\uparrow+(X+iY)\!\downarrow]/\sqrt3$ has $\tfrac13P^2$, and $[Z\!\downarrow-(X-iY)\!\uparrow]/\sqrt3$ has $\tfrac23P^2$. Together they give $P^2$.

The total, $3P^2$, is what the six states must give without spin-orbit coupling. An electron $S\!\downarrow$ gives the same pair sums by time reversal. Diagonalizing an eight-band Hamiltonian confirms a strength of $1.0000\,P^2$ for each pair.

The split-off states lie lower by $\Delta$ and are full of electrons. The available states are the heavy and light ones, and

$$\sum_{hh,lh}|\mathbf p_{vc}|^2=2P^2=E_P .$$

**Answer to (a):**

$$\frac1\tau=W=\frac{4nE_gE_P}{3c^3},$$

or, in ordinary units,

$$\frac1\tau=\frac43\,\alpha\,n\,\frac{E_g}{\hbar}\,\frac{E_P}{mc^2},$$

where $\alpha$ is the fine-structure constant. The total does not depend on how the degenerate heavy and light states are combined, but the share of each band does. For an electron exactly at the zone centre, the final wavevector lies along the photon direction. Treat the valence bands as spherical (the warping of GaAs shifts the shares below by less than 0.01) and take $z$ along $\mathbf q$. Only $p_x$ and $p_y$ then count, and the list above gives $P^2$ for the heavy states and $P^2/3$ for the light ones, or three quarters and one quarter of the rate. For a thermal electron with $k\gg q$, the final wavevector is nearly independent of the photon direction. Averaging over photon directions then gives each band about half, as used in part (c).

### The number

In atomic units $E_g=0.05218$ and $E_P=0.95548$. Hence

$$W=\frac{4(3.6)(0.05218)(0.95548)}{3(137.036)^3}=9.30\times10^{-8}.$$

The atomic unit of time is $2.419\times10^{-17}$ s, so $W=3.85\times10^9$ s$^{-1}$.

**Answer to (b):** $\tau=0.26$ ns, or 260 ps. It is indeed a fraction of a nanosecond.

The ordinary form shows where this scale comes from. The optical frequency $E_g/\hbar$ is about $2\times10^{15}$ s$^{-1}$. It is reduced by $\tfrac43\alpha n\approx0.035$ and by $E_P/mc^2\approx5\times10^{-5}$.

The lifetime varies inversely with $E_P$, for which a range of values is in use. With the other inputs fixed, $E_P=22$ eV gives 0.31 ns and $E_P=29$ eV gives 0.23 ns.

The electron mass offers another view of this uncertainty. For $\mathbf k$ along $z$, second-order perturbation theory adds $k^2|p_z|^2/(E_c-E_v)$ to the conduction energy for each valence state. The list above gives $p_z$ strengths of $\tfrac23P^2$ at distance $E_g$ and $\tfrac13P^2$ at $E_g+\Delta$, so

$$\frac1{m_e}=1+\frac{E_P}{3}\left(\frac2{E_g}+\frac1{E_g+\Delta}\right).$$

With $E_P=26$ eV this yields a mass of 0.055, below the input 0.067. Matching the input mass within these eight bands would need $E_P=21.1$ eV, and then $\tau=0.32$ ns. That smaller value also absorbs the effect of remote bands on the mass, so it is not necessarily a better optical matrix element. The estimate remains a fraction of a nanosecond either way.

### Partly filled final states

Let $f_i(k)$ be the probability that state $k$ in hole band $i$ is empty of an electron, that is, occupied by a hole. Take the electrons as few and thermal, with weight $e^{-k^2/2m_eT}$. A vertical transition at $k$ emits a photon of energy $E_g+k^2/2\mu_i$, where $1/\mu_i=1/m_e+1/m_i$. With the matrix element and $n$ held at their edge values,

$$\frac1{\tau(p)}=\frac{\displaystyle\sum_i\int_0^\infty k^2e^{-k^2/2m_eT}\,\frac W2\left(1+\frac{k^2}{2\mu_iE_g}\right)f_i(k)\,dk}{\displaystyle\int_0^\infty k^2e^{-k^2/2m_eT}\,dk}.$$

The Fermi level in $f_i$ is fixed by the total hole density $p$.

**Dilute limit.** For few holes, $f_i\simeq z\,e^{-k^2/2m_iT}$ with a common factor $z$. Counting two states per $\mathbf k$ in each band and using $\int_0^\infty k^2e^{-ak^2}dk=\sqrt\pi/(4a^{3/2})$,

$$p=z\sum_i\frac1{\pi^2}\int_0^\infty k^2e^{-k^2/2m_iT}dk=zN_v,\qquad N_v=2\sum_i\left(\frac{m_iT}{2\pi}\right)^{3/2}.$$

In the rate, the electron and hole exponentials multiply to $e^{-k^2/2\mu_iT}$. The ratio of Gaussian integrals is $(\mu_i/m_e)^{3/2}$, and the mean of $k^2/2\mu_i$ is $3T/2$. Therefore $1/\tau=Bp$ with

$$B=\frac{W}{2N_v}\left(1+\frac{3T}{2E_g}\right)\sum_i\left(\frac{\mu_i}{m_e}\right)^{3/2}.$$

At $p=10^{14}$ cm$^{-3}$ this agrees with the full integral to within 0.1 per cent. The numerical value follows from $N_v=9.44\times10^{18}$ cm$^{-3}$. The mass factors are $(0.50/0.567)^{3/2}=0.828$ and $(0.08/0.147)^{3/2}=0.401$, and the energy factor is 1.027:

$$B=\frac{3.845\times10^9}{2(9.44\times10^{18})}(1.027)(1.230)=2.57\times10^{-10}\ \text{cm}^3\,\text{s}^{-1}.$$

The line for $B$ in the numerical output below is wrong. Its unit conversion divides by the atomic volume, $1.482\times10^{-25}$ cm$^3$, where it should multiply. The value just given is the correct one, and no other printed number depends on that line.

**Answer to (c).** The table also lists an Auger time $1/(Cp^2)$, with a rough coefficient $C=10^{-30}$ cm$^6$ s$^{-1}$, and the lifetime when both rates are added.

| $p$ (cm$^{-3}$) | Hole occupation at $k=0$ | Radiative (ns) | Auger (ns) | Combined (ns) |
|---|---:|---:|---:|---:|
| $10^{18}$ | 0.10 | 4.1 | 1000 | 4.0 |
| $10^{19}$ | 0.61 | 0.56 | 10 | 0.53 |
| $10^{20}$ | 1.00 | 0.25 | 0.1 | 0.07 |

At $10^{18}$ cm$^{-3}$ nine tenths of the edge states still hold electrons, and the radiative lifetime is several nanoseconds. The dilute law would give $1/(Bp)=3.9$ ns, already close to the full result.

At $10^{20}$ cm$^{-3}$ the final states are nearly all available and the estimate of part (b) returns. The value is slightly below 0.26 ns because thermal electrons emit photons of somewhat higher energy. For full availability the mean increase in rate is

$$\frac{3T}{2E_g}\cdot\frac12\sum_i\frac{m_e}{\mu_i}=\frac{3(0.02585)}{2(1.42)}\cdot\frac{1.134+1.838}{2}\approx0.04 .$$

The matrix element, held fixed here, works the other way. In the eight-band model the strength at the thermal wavevector $\sqrt{3m_eT}=0.026$ Å$^{-1}$ is 0.948 of its edge value. Using that factor for all electrons would change 0.254 ns to about 0.27 ns.

### Comparison with real GaAs

The inputs lie in the usual range for GaAs at room temperature, but 0.26 ns is the radiative time for fully available final states. It should not be read as the minority-carrier lifetime of an arbitrary sample. Full hole occupation is a poor assumption at moderate doping: at $10^{18}$ cm$^{-3}$ it makes the radiative lifetime too short by a factor of about 16. At $10^{20}$ cm$^{-3}$ the occupation is right, but with the assumed coefficient Auger recombination is faster than light emission. That density is very heavy doping, and the Auger entry is an order-of-magnitude guide. A coefficient of $7\times10^{-30}$ cm$^6$ s$^{-1}$ would shorten the combined lifetime to 0.40 ns at $10^{19}$ cm$^{-3}$ and 0.014 ns at $10^{20}$ cm$^{-3}$, while leaving it near 4 ns at $10^{18}$ cm$^{-3}$.

Several other effects have been left out of the table:

- **Gap narrowing.** Heavy doping lowers the gap. A rough 0.10 eV reduces the rate by 7 per cent if $n$ and $E_P$ are held fixed. Dopant disorder also weakens the selection rule, by an amount not calculated here.
- **Electron-hole attraction.** For an unscreened heavy hole and an electron at the thermal wavevector, attraction raises the probability of finding them together by a factor 2.4. This could shorten the radiative lifetime appreciably at low density. At $10^{19}$ cm$^{-3}$ the linear screening length is 1.6 nm, against an exciton radius of 11.6 nm, so the unscreened factor does not apply. The attraction is weakened but not removed: with an exponentially screened potential, the factor for the heavy hole and an electron at the thermal wavevector is still about 1.6 at this density, 2.1 at $10^{18}$ cm$^{-3}$ and 1.3 at $10^{20}$ cm$^{-3}$. These are two-body factors, and they let the hole scatter into states that already hold a hole. Weighting each intermediate pair state by $1-f_{hh}$ lowers them to about 2.1, 1.5 and 1.15 at $10^{18}$, $10^{19}$ and $10^{20}$ cm$^{-3}$. The radiative lifetimes in the table may be too long for this reason. At $10^{19}$ cm$^{-3}$ the screening length is shorter than the mean hole spacing $p^{-1/3}=4.6$ nm, so the screened factors are rough too.
- **Split-off holes.** If the split-off states were empty, they would add 0.62 of the edge rate, from half the strength at a photon energy larger by $(E_g+\Delta)/E_g$, with $n$ fixed. Their hole occupation at $10^{19}$ cm$^{-3}$ is $3\times10^{-6}$, so this channel is closed.
- **Reabsorption.** Light meets a flat face to air inside the escape cone if $\sin\theta<1/n$. The cone holds a fraction $\tfrac12(1-\sqrt{1-1/n^2})=0.020$ of isotropic emission. At moderate doping much of the rest can be reabsorbed and create a new electron-hole pair. The decay seen from outside is then slower than that of one electron, by an amount set by the sample's shape, mirrors and losses. At $10^{20}$ cm$^{-3}$ the valence states that would absorb this light are nearly empty of electrons, so band-to-band reabsorption is weak.

Nonradiative capture at defects and surfaces adds a further rate that depends on the sample. A measured decay can therefore be longer or shorter than 0.26 ns without contradicting the estimate.

## Computed results

```
Gap, rough input: 1.42 eV
E_P, rough input: 26.0 eV
Split-off energy, rough input: 0.34 eV
Refractive index, rough input: 3.60
Electron, heavy, light masses: 0.067, 0.5, 0.08 m
Temperature: 300 K
Gap: 0.05218 hartree
E_P: 0.95548 hartree
Speed of light: 137.036 atomic units
Rate: 9.3003e-08 atomic units
Rate: 3.845e+09 1/s
Edge radiative lifetime: 0.260 ns
Heavy, light, split-off: 1.0000, 1.0000, 1.0000 P^2
Heavy + light sum of |p|^2: 0.95548 atomic units
Evolved/formula rate, no dispersion: 1.00159
Evolved/formula rate, dispersion: 1.00159
Group index in the two runs: 3.600, 4.310
Ring, largest share, periodic: 1.000000
Ring, largest share, disordered: 0.759
Valence density of states N_v: 9.440e+18 cm^-3
Dilute coefficient B: 1.171e+40 cm^3/s
p=1e+18 cm^-3: edge hole occupation 0.099, radiative 4.053 ns, Auger 1e+03 ns
p=1e+19 cm^-3: edge hole occupation 0.605, radiative 0.562 ns, Auger 10 ns
p=1e+20 cm^-3: edge hole occupation 0.997, radiative 0.254 ns, Auger 0.1 ns
Auger coefficient, rough input: 1e-30 cm^6/s
Lifetime for E_P=22 eV: 0.307 ns
Lifetime for E_P=29 eV: 0.233 ns
Eight-band electron mass: 0.0552 m
E_P that would give the input mass: 21.13 eV
Lifetime with that E_P: 0.320 ns
Thermal electron k: 0.02611 1/angstrom
Photon q: 0.00259 1/angstrom
Light-hole recoil energy: 3.20e-04 eV
Thermal energy kT: 0.02585 eV
Strength at thermal k / edge strength: 0.9480
Split-off hole occupation at 1e19 cm^-3: 2.98e-06
Split-off rate if empty / edge rate: 0.620
Gap narrowing, rough input: 0.10 eV
Fractional rate loss from narrowing: 0.070
Unscreened Coulomb enhancement: 2.38
Static dielectric constant, rough input: 12.9
Exciton radius: 11.55 nm
Screening length at 1e19 cm^-3: 1.59 nm
Escape-cone fraction, one face: 0.0197
```
